# A failing check and its repair

Subject: Pinch-off and surface accumulation in a buried-channel silicon-carbide MOSFET.

```python
"""Buried n-channel on a p-type SiC body: pinch-off and accumulation onset.

Sharp-edge result under test (gate voltage relative to n-layer flat band):
  thick layer, d > xn: pinch-off = -(psi + q ND xs/C), accumulation = 0,
     xs = d - xn, psi = q ND xs^2/(2 eps);
  thin layer, d < xn: common surface onset = q (NA xp - ND d)/C.
ND, NA: donor and acceptor densities; d: layer thickness; C: oxide capacitance
per area; xn, xp: junction depletion widths in layer and body;
U: built-in voltage plus reverse bias between channel and body.
Constant interface traps add -q D psi/C to the pinch-off voltage.
Internal units: nm, V, elementary charges. The check solves the nonlinear
Poisson equation with mobile carriers, without assuming depletion edges.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.special import ai_zeros

# Rough 4H-SiC device inputs
TEMP = 300.0
ND = NA = 1e17 * 1e-21          # nm^-3
T_OX = 50.0                     # nm
EPS_S, EPS_OX = 10.0, 3.9
GAP, AFFINITY, GATE_WF = 3.26, 3.6, 5.2
NC300, NV300 = 1.7e19 * 1e-21, 2.5e19 * 1e-21
FIXED = 1e11 * 1e-14            # positive oxide charges, nm^-2
TRAPS = 5e11 * 1e-14            # traps per eV and nm^2
THICK, THIN = 200.0, 80.0       # nm
Q_EPS0 = const.e / const.epsilon_0 * 1e9       # V nm
K = Q_EPS0 / EPS_S
OX = Q_EPS0 * T_OX / EPS_OX     # voltage per sheet number density
OX_LENGTH = OX / K              # oxide thickness as equivalent SiC, nm


def levels(temp, n0=ND, p0=NA):
    """Thermal voltage, built-in voltage, flat-band voltage, Ec - Ef."""
    vt = const.k * temp / const.e
    scale = (temp / 300.0) ** 1.5
    gap = GAP - 2.5e-4 * (temp - 300.0)        # rough gap slope
    ec_ef = vt * np.log(NC300 * scale / n0)
    ef_ev = vt * np.log(NV300 * scale / p0)
    vfb = GATE_WF - AFFINITY - ec_ef - FIXED * OX
    return vt, gap - ec_ef - ef_ev, vfb, ec_ef


def junction_width(u, k=K):
    return np.sqrt(2 * u * NA / (k * ND * (NA + ND)))


def pinch_off(u, d, traps=0.0, k=K):
    xs = d - junction_width(u, k)
    assert xs > 0
    psi = k * ND * xs**2 / 2
    return -(psi + OX * (ND * xs + traps * psi))


def thin_onset(u, d):
    assert d < junction_width(u)
    xp = -d + np.sqrt(d**2 * (1 + ND / NA) + 2 * u / (K * NA))
    return OX * (NA * xp - ND * d), xp


def solve_poisson(u, d, vt, stiffness, target):
    """Newton solution; surface field = stiffness*(target - surface potential)."""
    h = 0.25
    x = np.arange(0, 600, h)
    cell = np.full(x.size, h)
    cell[0] = h / 2
    doping = np.where(x < d, ND, -NA)
    doping[np.argmin(abs(x - d))] = (ND - NA) / 2
    phi = np.where(x <= d, u, 0.0)

    def energy(f):
        slope = np.diff(np.append(f, 0.0))
        mobile = vt * (ND * np.exp((f - u) / vt) + NA * np.exp(-f / vt))
        return (np.sum(slope**2) / (2 * h) + stiffness * (f[0] - target)**2 / 2
                + K * np.sum(cell * (mobile - doping * f)))

    with np.errstate(over="ignore"):
        for _ in range(1500):
            n = ND * np.exp((phi - u) / vt)
            p = NA * np.exp(-phi / vt)
            grad = K * cell * (n - p - doping)
            grad[0] += (phi[0] - phi[1]) / h + stiffness * (phi[0] - target)
            right = np.append(phi[2:], 0.0)
            grad[1:] += (2 * phi[1:] - phi[:-1] - right) / h
            band = np.zeros((2, x.size))
            band[0, 1:] = -1 / h
            band[1] = 2 / h + K * cell * (n + p) / vt
            band[1, 0] += stiffness - 1 / h
            step = solveh_banded(band, -grad)
            size = np.max(abs(step))
            factor = 1.0
            if size > 0.5 * vt:
                start = energy(phi)
                while energy(phi + factor * step) > start and factor > 1e-8:
                    factor /= 2
            phi = phi + factor * step
            if size < 1e-10:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
    electrons = np.sum(cell * ND * np.exp((phi - u) / vt))
    return x, phi, electrons


def gated(u, d, vt, gate, traps=0.0):
    stiffness = 1 / OX_LENGTH + K * traps
    target = u + gate / (OX_LENGTH * stiffness)
    return solve_poisson(u, d, vt, stiffness, target)


vt, vbi, vfb, ec_ef = levels(TEMP)
xn = junction_width(vbi)
xs = THICK - xn
psi = K * ND * xs**2 / 2
vp_rel = pinch_off(vbi, THICK)
vacc_rel, xp_thin = thin_onset(vbi, THIN)
assert psi < vbi

# Residual charge at pinch-off vanishes nearly linearly in thermal voltage,
# with a logarithmic factor. A displaced threshold leaves a constant charge
# or gives an exponential fall, so the ratio locates the threshold.
residual = []
for divisor in (1, 4, 16):
    x, phi, number = gated(vbi, THICK, vt / divisor, vp_rel)
    residual.append(number)
ratios = [residual[0] / residual[1], residual[1] / residual[2]]
assert all(2.5 < r < 4.5 for r in ratios), ratios
assert abs(x[np.argmax(phi)] - xs) < 5
for bias, traps in ((1.0, 0.0), (0.0, TRAPS)):
    u = vbi + bias
    gate = pinch_off(u, THICK, traps)
    pair = [gated(u, THICK, vt / div, gate, traps)[2] for div in (4, 16)]
    assert 2.5 < pair[0] / pair[1] < 4.5, (bias, traps, pair)

# Open-channel charge and flat surface of the thick layer
def open_width(gate):
    surface = -OX_LENGTH + np.sqrt(OX_LENGTH**2 - 2 * gate / (K * ND))
    return THICK - xn - surface


half_number = gated(vbi, THICK, vt / 16, vp_rel / 2)[2]
assert abs(half_number / ND - open_width(vp_rel / 2)) < 0.3
flat_phi = gated(vbi, THICK, vt, 0.0)[1]
assert abs(flat_phi[0] - vbi) < 1e-3

# Thin-layer onset: hold the surface at U and read the gate voltage
onset_errors = []
for divisor in (1, 4, 16):
    hold = 1e3
    phi = solve_poisson(vbi, THIN, vt / divisor, hold, vbi)[1]
    gate = hold * (vbi - phi[0]) * OX_LENGTH + phi[0] - vbi
    onset_errors.append(gate - vacc_rel)
    assert np.argmax(phi) == 0
assert abs(onset_errors[0]) < 0.1 and abs(onset_errors[2]) < 0.005
assert 3.3 < onset_errors[0] / onset_errors[1] < 4.7
assert 3.3 < onset_errors[1] / onset_errors[2] < 4.7

slope = -ND * (K * xs + OX)
finite = (pinch_off(vbi, THICK + 0.1) - pinch_off(vbi, THICK - 0.1)) / 0.2
assert abs(finite / slope - 1) < 1e-6

# Effects outside the basic model, at the example's own numbers
def ionized(total, band_density, depth, degeneracy):
    a = band_density / degeneracy * np.exp(-depth / vt)
    return (-a + np.sqrt(a**2 + 4 * a * total)) / 2


n0 = ionized(ND, NC300, 0.08, 2)
p0 = ionized(NA, NV300, 0.20, 4)
_, vbi_i, vfb_i, _ = levels(TEMP, n0, p0)
ion_shift = vfb_i + pinch_off(vbi_i, THICK) - vfb - vp_rel
_, vbi_hot, vfb_hot, _ = levels(450.0)
vp_hot = vfb_hot + pinch_off(vbi_hot, THICK)
vacc_hot = vfb_hot + thin_onset(vbi_hot, THIN)[0]
eps_shift = pinch_off(vbi, THICK, k=Q_EPS0 / 9.7) - vp_rel
trap_shift = pinch_off(vbi, THICK, TRAPS) - vp_rel
trap_depth = psi + ec_ef
capture, speed = 1e-16, 2e7     # rough cm^2 and cm/s
emission = np.exp(trap_depth / vt) / (capture * speed * NC300 * 1e21)
thin_field = K * (NA * xp_thin - ND * THIN)    # V/nm
mass = 0.33 * const.m_e
airy = -ai_zeros(1)[0][0]
level = airy * (const.hbar**2 / (2 * mass))**(1 / 3)
level *= (const.e * thin_field * 1e9)**(2 / 3) / const.e


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"Donor, acceptor density: {ND*1e21:.1e}, {NA*1e21:.1e} cm^-3")
print(f"Oxide thickness; temperature: {T_OX:.0f} nm; {TEMP:.0f} K")
print(f"Relative permittivity SiC, oxide: {EPS_S:.1f}, {EPS_OX:.1f}")
print(f"Gap, affinity, gate work function: {GAP}, {AFFINITY}, {GATE_WF} eV")
print(f"Band densities Nc, Nv: {NC300*1e21:.1e}, {NV300*1e21:.1e} cm^-3")
print(f"Fixed positive charge: {FIXED*1e14:.1e} cm^-2")
show("Thermal voltage", vt * 1e3, "mV", 2)
show("Ec - Ef in n-layer", ec_ef, "eV")
show("Built-in voltage", vbi, "V")
show("Oxide capacitance", const.e / OX * 1e20, "uF/cm2", 4)
show("Flat-band voltage", vfb, "V")
show("Junction width in n-layer", xn, "nm", 1)
show("Thick layer d", THICK, "nm", 0)
show("Surface depletion width at pinch-off", xs, "nm", 1)
show("Surface band bending at pinch-off", psi, "V")
show("Oxide part of pinch-off shift", OX * ND * xs, "V")
show("Thick layer pinch-off V_P", vfb + vp_rel, "V")
show("Thick layer accumulation onset", vfb, "V")
show("V_P change per nm of layer", slope * 1e3, "mV/nm", 1)
print(f"Open-channel density at flat band: {ND*xs*1e14:.3e} cm^-2")
print(f"Sharp-edge open-channel density at V_G=0: {ND*open_width(-vfb)*1e14:.3e} cm^-2")
show("Thin layer d", THIN, "nm", 0)
show("Thin layer body depletion width", xp_thin, "nm", 1)
show("Thin layer onset minus V_FB", vacc_rel, "V")
show("Thin layer accumulation onset", vfb + vacc_rel, "V")
print(f"Poisson electron density at V_P: {residual[0]*1e14:.2e} cm^-2")
show("Same, share of N_D d", residual[0] / (ND * THICK) * 100, "%", 2)
print(f"Residual ratios, kT quartered: {ratios[0]:.2f}, {ratios[1]:.2f}")
errors_mv = ", ".join(f"{e*1e3:.2f}" for e in onset_errors)
print(f"Thin onset error at kT, kT/4, kT/16: {errors_mv} mV")
print(f"Assumed trap density: {TRAPS*1e14:.1e} cm^-2 eV^-1")
show("Sharp-edge V_P shift from trap emptying", trap_shift, "V")
show("Deepest emptied trap below Ec", trap_depth, "eV")
print(f"Capture section, speed: {capture:.0e} cm2, {speed:.0e} cm/s")
print(f"Emission time of that trap: {emission:.2e} s")
show("Rigid shift for 1e11 cm^-2 trapped electrons", 1e-3 * OX, "V")
print(f"Ionized share, neutral n and p: {n0/ND:.3f}, {p0/NA:.3f}")
show("Sharp-edge V_P shift from Fermi levels at partial ionization", ion_shift * 1e3, "mV", 1)
show("V_P at 450 K", vp_hot, "V")
show("Thin layer onset at 450 K", vacc_hot, "V")
show("V_P shift for permittivity 9.7", eps_shift * 1e3, "mV", 1)
show("Peak junction field", K * ND * xn * 10, "MV/cm")
show("Oxide field size at V_P", (ND*xs + FIXED) * OX / T_OX * 10, "MV/cm")
show("Thin layer surface field at onset", thin_field * 10, "MV/cm")
show("Lowest triangular-well level there", level * 1e3, "meV", 1)
show("Depth channel length must exceed", THICK + xn * ND / NA, "nm", 0)
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 158, in <module>
    assert 3.3 < onset_errors[1] / onset_errors[2] < 4.7
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's grid. In the thin-layer test at one sixteenth of the thermal voltage, the surface electron layer decays over only about 0.17 nm, but the grid step was 0.25 nm, so the summed electron charge was too large and the error ratio fell below its bound. The thin-layer test now uses a 0.05 nm step, with the formulas, tested quantities and test tolerances unchanged. The solver's stopping limit, which is not a test tolerance, is relaxed from 1e-10 V to 1e-9 V because rounding error grows on the finer grid.

The change:

```diff
@@ -61,7 +61,9 @@
 
 
-def solve_poisson(u, d, vt, stiffness, target):
-    """Newton solution; surface field = stiffness*(target - surface potential)."""
-    h = 0.25
+def solve_poisson(u, d, vt, stiffness, target, h=0.25):
+    """Newton solution on grid step h (nm).
+
+    The surface field equals stiffness*(target - surface potential).
+    """
     x = np.arange(0, 600, h)
     cell = np.full(x.size, h)
@@ -97,5 +99,5 @@
                     factor /= 2
             phi = phi + factor * step
-            if size < 1e-10:
+            if size < 1e-9:     # above rounding noise of the finest grid
                 break
         else:
@@ -146,15 +148,17 @@
 assert abs(flat_phi[0] - vbi) < 1e-3
 
-# Thin-layer onset: hold the surface at U and read the gate voltage
+# Thin-layer onset: hold the surface at U and read the gate voltage.
+# The surface electrons decay over thermal voltage / surface field, which is
+# a fraction of a nanometre at the lowest thermal voltage: a fine grid is used.
 onset_errors = []
 for divisor in (1, 4, 16):
     hold = 1e3
-    phi = solve_poisson(vbi, THIN, vt / divisor, hold, vbi)[1]
+    phi = solve_poisson(vbi, THIN, vt / divisor, hold, vbi, h=0.05)[1]
     gate = hold * (vbi - phi[0]) * OX_LENGTH + phi[0] - vbi
     onset_errors.append(gate - vacc_rel)
     assert np.argmax(phi) == 0
-assert abs(onset_errors[0]) < 0.1 and abs(onset_errors[2]) < 0.005
-assert 3.3 < onset_errors[0] / onset_errors[1] < 4.7
-assert 3.3 < onset_errors[1] / onset_errors[2] < 4.7
+assert abs(onset_errors[0]) < 0.1 and abs(onset_errors[2]) < 0.005, onset_errors
+assert 3.3 < onset_errors[0] / onset_errors[1] < 4.7, onset_errors
+assert 3.3 < onset_errors[1] / onset_errors[2] < 4.7, onset_errors
 
 slope = -ND * (K * xs + OX)
```

The mended program passes:

```
Donor, acceptor density: 1.0e+17, 1.0e+17 cm^-3
Oxide thickness; temperature: 50 nm; 300 K
Relative permittivity SiC, oxide: 10.0, 3.9
Gap, affinity, gate work function: 3.26, 3.6, 5.2 eV
Band densities Nc, Nv: 1.7e+19, 2.5e+19 cm^-3
Fixed positive charge: 1.0e+11 cm^-2
Thermal voltage: 25.85 mV
Ec - Ef in n-layer: 0.133 eV
Built-in voltage: 2.984 V
Oxide capacitance: 0.0691 uF/cm2
Flat-band voltage: 1.235 V
Junction width in n-layer: 128.4 nm
Thick layer d: 200 nm
Surface depletion width at pinch-off: 71.6 nm
Surface band bending at pinch-off: 0.463 V
Oxide part of pinch-off shift: 1.660 V
Thick layer pinch-off V_P: -0.889 V
Thick layer accumulation onset: 1.235 V
V_P change per nm of layer: -36.2 mV/nm
Open-channel density at flat band: 7.157e+11 cm^-2
Sharp-edge open-channel density at V_G=0: 2.632e+11 cm^-2
Thin layer d: 80 nm
Thin layer body depletion width: 134.0 nm
Thin layer onset minus V_FB: 1.252 V
Thin layer accumulation onset: 2.487 V
Poisson electron density at V_P: 3.51e+10 cm^-2
Same, share of N_D d: 1.75 %
Residual ratios, kT quartered: 3.43, 3.46
Thin onset error at kT, kT/4, kT/16: 41.96, 11.17, 2.84 mV
Assumed trap density: 5.0e+11 cm^-2 eV^-1
Sharp-edge V_P shift from trap emptying: -0.538 V
Deepest emptied trap below Ec: 0.596 eV
Capture section, speed: 1e-16 cm2, 2e+07 cm/s
Emission time of that trap: 3.06e-01 s
Rigid shift for 1e11 cm^-2 trapped electrons: 0.232 V
Ionized share, neutral n and p: 0.824, 0.152
Sharp-edge V_P shift from Fermi levels at partial ionization: -47.1 mV
V_P at 450 K: -1.157 V
Thin layer onset at 450 K: 2.262 V
V_P shift for permittivity 9.7: -85.6 mV
Peak junction field: 0.232 MV/cm
Oxide field size at V_P: 0.378 MV/cm
Thin layer surface field at onset: 0.098 MV/cm
Lowest triangular-well level there: 52.0 meV
Depth channel length must exceed: 328 nm
PASS
```
